# Fictitious mass and the Born-Oppenheimer surface in purified density matrix propagation: a program that tests the result

```python
"""
Atom-centred density matrix propagation with McWeeny purification, two orbitals.

Result under test: the distance D = ||P - P_BO|| from the Born-Oppenheimer (BO)
surface grows as mu when the density starts with the BO velocity, and as
sqrt(mu) when the density starts at rest while the nuclei move.

Symbols (Hartree atomic units):
  R, V, M     nuclear coordinate, velocity, mass
  P, W        density matrix (eigenvalues 0 and 1) and its velocity
  mu          fictitious mass, kinetic energy mu Tr(W^2)/2
  h(R)        -(kappa R sigma_z + b sigma_x), two electrons in one orbital
  E(P,R)      K R^2/2 + 2 Tr(P h)
  g, phi      orbital gap and angle of the BO density matrix
  theta       angle of P, with P = (1 + cos(theta) sz + sin(theta) sx)/2
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy import constants as const

M, K, kappa, b = 10000.0, 0.15, 0.05, 0.1
V0, t_end, dt = 0.003, 2000.0, 0.5
masses = np.array([10.0, 20.0, 40.0, 80.0, 160.0, 320.0])
I2 = np.eye(2)
sz = np.diag([1.0, -1.0])
sx = np.array([[0.0, 1.0], [1.0, 0.0]])


def norm(A):
    return np.sqrt(np.vdot(A, A))


def ham(R):
    return -(kappa * np.multiply.outer(R, sz) + b * sx)


def bo_projector(R):
    """Projector on the lowest orbital, by diagonalization."""
    c = np.linalg.eigh(ham(R))[1][..., :, 0]
    return c[..., :, None] * c[..., None, :]


def density(theta, r=1.0):
    return 0.5 * (I2 + r * (np.cos(theta) * sz + np.sin(theta) * sx))


def mcweeny(P):
    P2 = P @ P
    return 3 * P2 - 2 * P2 @ P


def purify(P):
    """Repeat the McWeeny map until P is idempotent to rounding."""
    for passes in range(100):
        err = P @ P - P
        if np.vdot(err, err) < 1e-28:
            return P, passes
        P = mcweeny(P)
        P = 0.5 * (P + P.T)
    raise RuntimeError("purification did not converge")


def tangent(A, P):
    X = P @ A @ (I2 - P)
    return X + X.T


def transport(W, P_new, keep_norm=True):
    """Carry the density velocity to the tangent space at P_new."""
    X = tangent(W, P_new)
    size = np.vdot(X, X)
    if keep_norm and size > 0:
        X = X * np.sqrt(np.vdot(W, W) / size)
    return X


def propagate(mu, step, n_steps, P, W, R, V):
    Rs, Vs = np.empty(n_steps + 1), np.empty(n_steps + 1)
    Ps, Ws = np.empty((n_steps + 1, 2, 2)), np.empty((n_steps + 1, 2, 2))
    Rs[0], Vs[0], Ps[0], Ws[0] = R, V, P, W
    worst_trial, most_passes = 0.0, 0
    acc_P = -(2 / mu) * tangent(ham(R), P)
    acc_R = (-K * R + 2 * kappa * (P[0, 0] - P[1, 1])) / M
    for i in range(1, n_steps + 1):
        W = W + 0.5 * step * acc_P
        V = V + 0.5 * step * acc_R
        trial = P + step * W
        worst_trial = max(worst_trial, norm(trial @ trial - trial))
        P, passes = purify(trial)
        most_passes = max(most_passes, passes)
        W = transport(W, P)
        R = R + step * V
        acc_P = -(2 / mu) * tangent(ham(R), P)
        acc_R = (-K * R + 2 * kappa * (P[0, 0] - P[1, 1])) / M
        W = W + 0.5 * step * acc_P
        V = V + 0.5 * step * acc_R
        Rs[i], Vs[i], Ps[i], Ws[i] = R, V, P, W
    return dict(R=Rs, V=Vs, P=Ps, W=Ws, trial=worst_trial, passes=most_passes)


def distance(run):
    diff = run["P"] - bo_projector(run["R"])
    return np.sqrt(np.sum(diff**2, axis=(1, 2)))


def excess(run):
    """Electronic energy above the BO ground state, by diagonalization."""
    H = ham(run["R"])
    return 2 * np.sum(run["P"] * H, axis=(1, 2)) - 2 * np.linalg.eigvalsh(H)[:, 0]


def total_energy(run, mu):
    return (0.5 * M * run["V"]**2 + 0.5 * mu * np.sum(run["W"]**2, axis=(1, 2))
            + 0.5 * K * run["R"]**2
            + 2 * np.sum(run["P"] * ham(run["R"]), axis=(1, 2)))


def angle(P):
    return np.arctan2(2 * P[..., 0, 1], P[..., 0, 0] - P[..., 1, 1])


# Derived functions of R
def gap(R): return 2 * np.sqrt((kappa * R)**2 + b**2)
def phi(R): return np.arctan2(b, kappa * R)
def dphi(R): return -kappa * b / ((kappa * R)**2 + b**2)
def d2phi(R): return 2 * kappa**3 * b * R / ((kappa * R)**2 + b**2)**2
def dgap(R): return 4 * kappa**2 * R / gap(R)


def integrate(rhs, start, times):
    sol = solve_ivp(rhs, (0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y


# --- Distance, energy and commutator identities on arbitrary states
rng = np.random.default_rng(4)
for _ in range(20):
    R, th = rng.uniform(-3, 3), rng.uniform(0, 2 * np.pi)
    P, H = density(th), ham(R)
    D = norm(P - bo_projector(R))
    assert abs(D**2 - (1 - np.cos(th - phi(R)))) < 1e-12
    e_above = 2 * np.trace(P @ H) - 2 * np.linalg.eigvalsh(H)[0]
    assert abs(e_above - gap(R) * D**2) < 1e-12
    comm = norm(H @ P - P @ H)
    assert abs(comm - gap(R) * D * np.sqrt(max(0.0, 1 - D**2 / 2))) < 1e-7
    # gradient of the purified energy along a random symmetric direction
    S = rng.normal(size=(2, 2))
    S = S + S.T
    s = 1e-5
    slope = 2 * np.trace((mcweeny(P + s * S) - mcweeny(P - s * S)) @ H) / (2 * s)
    assert abs(slope - np.trace(2 * tangent(H, P) @ S)) < 1e-7

# --- McWeeny map: range of convergence and quadratic rate
for r in (0.3, 1.2, 1.7):
    assert norm(purify(density(0.7, r))[0] - density(0.7)) < 1e-12
assert norm(purify(density(0.7, 1.75))[0] - (I2 - density(0.7))) < 1e-12
eps = 1e-3
left = 1 - np.sqrt(2) * norm(mcweeny(density(0.7, 1 + eps)) - I2 / 2)
assert abs(left / (1.5 * eps**2) - 1) < 1e-3

# --- Free rotation: when the trial matrix is purified directly, as here,
# projecting the velocity without restoring its norm acts as friction
w_free, n_free = 0.05, 400
P, W = density(0.0), 0.5 * w_free * sx
for _ in range(n_free):
    P = purify(P + W)[0]          # unit time step
    W = transport(W, P, keep_norm=False)
w_left = np.sqrt(2) * norm(W)
w_law = w_free / np.sqrt(1 + n_free * w_free**2)
assert abs(w_left / w_law - 1) < 1e-9

# --- BO reference trajectory and the averages in the derived laws
n_steps = int(round(t_end / dt))
times = np.linspace(0, t_end, n_steps + 1)


def bo_rhs(t, y):
    return [y[1], (-K * y[0] + dgap(y[0])) / M]


R_bo, V_bo = integrate(bo_rhs, [0.0, V0], times)
A_bo = (-K * R_bo + dgap(R_bo)) / M
phi_tt = d2phi(R_bo) * V_bo**2 + dphi(R_bo) * A_bo
coarse = angle(bo_projector(R_bo[::20]))
second_diff = (coarse[2:] - 2 * coarse[1:-1] + coarse[:-2]) / (20 * dt)**2
assert np.max(abs(second_diff - phi_tt[::20][1:-1])) < 2e-3 * np.max(abs(phi_tt))
g0, phi_t0 = gap(0.0), dphi(0.0) * V0
coef_matched = np.sqrt(np.mean((phi_tt / gap(R_bo))**2)) / (2 * np.sqrt(2))
gap_average = np.mean(np.sqrt(g0 / gap(R_bo)))
coef_rest = abs(phi_t0) * np.sqrt(gap_average / (8 * g0))

# --- Propagation for every fictitious mass and both starts
P0 = bo_projector(0.0)
W_bo = V0 * (bo_projector(1e-4) - bo_projector(-1e-4)) / 2e-4
runs = {}
D_rms = {"matched": [], "rest": []}
E_mean = {"matched": [], "rest": []}
for mu in masses:
    for name, W0 in (("matched", W_bo), ("rest", np.zeros((2, 2)))):
        run = propagate(mu, dt, n_steps, P0, W0, 0.0, V0)
        runs[name, mu] = run
        D_rms[name].append(np.sqrt(np.mean(distance(run)**2)))
        E_mean[name].append(np.mean(excess(run)))
D_m, D_r = np.array(D_rms["matched"]), np.array(D_rms["rest"])
E_m, E_r = np.array(E_mean["matched"]), np.array(E_mean["rest"])
law_m, law_r = coef_matched * masses, coef_rest * np.sqrt(masses)
# matched start: corrections to the leading law grow with mu, so the lightest
# case has the tightest bound
assert np.all(abs(D_m / law_m - 1) < 0.06) and abs(D_m[0] / law_m[0] - 1) < 0.01
assert np.all(abs(D_r / law_r - 1) < 0.04)


def exponent(y):
    return np.polyfit(np.log(masses), np.log(y), 1)[0]


powers = [exponent(y) for y in (D_m, D_r, E_m, E_r)]
for p, expected, tol in zip(powers, (1, 0.5, 2, 1), (0.03, 0.02, 0.06, 0.04)):
    assert abs(p - expected) < tol
worst_trial = max(r["trial"] for r in runs.values())
most_passes = max(r["passes"] for r in runs.values())
final_idem = max(np.max(np.sqrt(np.sum((r["P"] @ r["P"] - r["P"])**2, axis=(1, 2))))
                 for r in runs.values())
assert final_idem < 1e-13 < worst_trial

# --- Matrix dynamics against the angle equation; order of the time step
mu_t = 80.0


def angle_rhs(t, y):
    R, V, th, w = y
    d = th - phi(R)
    force = -K * R + dgap(R) * np.cos(d) + gap(R) * dphi(R) * np.sin(d)
    return [V, force / M, w, -(2 * gap(R) / mu_t) * np.sin(d)]


theta_ref = integrate(angle_rhs, [0.0, V0, np.pi / 2, 0.0], times)[2]
fine = runs["rest", mu_t]
double = propagate(mu_t, 2 * dt, n_steps // 2, P0, np.zeros((2, 2)), 0.0, V0)
err_fine = np.max(abs(angle(fine["P"]) - theta_ref))
err_double = np.max(abs(angle(double["P"]) - theta_ref[::2]))
assert err_fine < 1e-3 and 3.5 < err_double / err_fine < 4.5
H_fine, H_double = total_energy(fine, mu_t), total_energy(double, mu_t)
dH_fine = np.max(abs(H_fine - H_fine[0]))
dH_double = np.max(abs(H_double - H_double[0]))
assert 3.4 < dH_double / dH_fine < 4.6

# --- Stability limit omega dt = 2
omega_t = np.sqrt(2 * g0 / mu_t)
growth = []
for product in (1.95, 2.05):
    r = propagate(mu_t, product / omega_t, 60, density(np.pi / 2 + 1e-3),
                  np.zeros((2, 2)), 0.0, 0.0)
    d = distance(r)
    growth.append(np.max(d) / d[0])
assert growth[0] < 1.5 and growth[1] > 20

# --- Nuclear path: added mass mu (dphi/dR)^2 / 2 for the matched start


def heavy_rhs(t, y):
    R, V = y
    m_eff = M + 0.5 * mu_t * dphi(R)**2
    dm_eff = mu_t * dphi(R) * d2phi(R)
    return [V, (-K * R + dgap(R) - 0.5 * dm_eff * V**2) / m_eff]


R_heavy = integrate(heavy_rhs, [0.0, V0], times)[0]
path_err = np.max(abs(runs["matched", mu_t]["R"] - R_bo))
path_err_2mu = np.max(abs(runs["matched", 2 * mu_t]["R"] - R_bo))
path_left = np.max(abs(runs["matched", mu_t]["R"] - R_heavy))
assert path_left < 0.05 * path_err
assert abs(path_err_2mu / path_err - 2) < 0.1

# --- Numbers for the text
fs = const.physical_constants["atomic unit of time"][0] * 1e15
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
me_in_u = const.m_e / const.atomic_mass
print(f"Nuclear mass M = {M:.0f} m_e; K = {K} hartree/bohr^2")
print(f"kappa = {kappa} hartree/bohr; b = {b} hartree")
print(f"Start: R = 0 bohr, V = {V0} a.u. of velocity")
print(f"Run length = {t_end:.0f} a.u. of time = {t_end*fs:.2f} fs")
print(f"Time step = {dt} a.u. of time = {dt*fs:.5f} fs; steps = {n_steps}")
print(f"Largest |R| on BO path = {np.max(abs(R_bo)):.4f} bohr")
print(f"Gap at R = 0: g0 = {g0:.4f} hartree")
print(f"Initial BO angular velocity = {phi_t0:.4e} rad per a.u. of time")
print(f"Time average of sqrt(g0/g) = {gap_average:.5f}")
print(f"Matched law: D_rms/mu = {coef_matched:.4e} per (m_e bohr^2)")
print(f"Rest law: D_rms/sqrt(mu) = {coef_rest:.4e} per sqrt(m_e bohr^2)")
print("mu in m_e bohr^2; D_rms dimensionless")
print("  mu   matched run  matched law   rest run    rest law")
for i, mu in enumerate(masses):
    print(f"{mu:5.0f}  {D_m[i]:.4e}  {law_m[i]:.4e}  {D_r[i]:.4e}  {law_r[i]:.4e}")
print("Mean electronic energy excess in hartree")
print("  mu   matched     rest")
for i, mu in enumerate(masses):
    print(f"{mu:5.0f}  {E_m[i]:.3e}  {E_r[i]:.3e}")
print(f"Exponent of D_rms: matched {powers[0]:.4f}, rest {powers[1]:.4f}")
print(f"Exponent of energy: matched {powers[2]:.4f}, rest {powers[3]:.4f}")
i80 = int(np.where(masses == mu_t)[0][0])
print(f"mu = {mu_t:.0f} m_e bohr^2 = {mu_t*me_in_u:.5f} u bohr^2")
print(f"  energy excess, matched = {E_m[i80]*hartree_ev:.3e} eV")
print(f"  energy excess, rest = {E_r[i80]*hartree_ev:.3e} eV")
print(f"  omega at R = 0: {omega_t:.5f} rad per a.u. of time")
print(f"  stability limit 2/omega for this omega = {2/omega_t:.2f} a.u. of time")
print(f"  growth of D, omega dt = 1.95: {growth[0]:.3f}; 2.05: {growth[1]:.1f}")
print(f"  angle error, rest, dt = 0.5: {err_fine:.2e} rad")
print(f"  angle error ratio, dt = 1 to 0.5: {err_double/err_fine:.3f}")
print(f"  total energy error, rest, dt = 0.5: {dH_fine:.2e} hartree")
print(f"  total energy error ratio, dt = 1 to 0.5: {dH_double/dH_fine:.3f}")
print(f"  path error, matched, against BO = {path_err:.3e} bohr")
print(f"  path error against added-mass path = {path_left:.3e} bohr")
print(f"Path error ratio, mu = 160 to 80: {path_err_2mu/path_err:.4f}")
print(f"Largest ||P^2-P|| before purification = {worst_trial:.2e}")
print(f"||P^2-P|| after purification below 1e-13; most passes = {most_passes}")
print(f"Free rotation, projection only: start {w_free} rad per a.u. of time")
print(f"  after {n_free} unit steps: {w_left:.6f}; law {w_law:.6f} (same unit)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Nuclear mass M = 10000 m_e; K = 0.15 hartree/bohr^2
kappa = 0.05 hartree/bohr; b = 0.1 hartree
Start: R = 0 bohr, V = 0.003 a.u. of velocity
Run length = 2000 a.u. of time = 48.38 fs
Time step = 0.5 a.u. of time = 0.01209 fs; steps = 4000
Largest |R| on BO path = 0.9371 bohr
Gap at R = 0: g0 = 0.2000 hartree
Initial BO angular velocity = -1.5000e-03 rad per a.u. of time
Time average of sqrt(g0/g) = 0.97570
Matched law: D_rms/mu = 5.3702e-06 per (m_e bohr^2)
Rest law: D_rms/sqrt(mu) = 1.1714e-03 per sqrt(m_e bohr^2)
mu in m_e bohr^2; D_rms dimensionless
  mu   matched run  matched law   rest run    rest law
   10  5.3732e-05  5.3702e-05  3.7117e-03  3.7042e-03
   20  1.0753e-04  1.0740e-04  5.2419e-03  5.2385e-03
   40  2.1530e-04  2.1481e-04  7.4129e-03  7.4083e-03
   80  4.3171e-04  4.2961e-04  1.0496e-02  1.0477e-02
  160  8.6708e-04  8.5923e-04  1.4943e-02  1.4817e-02
  320  1.7508e-03  1.7185e-03  2.1175e-02  2.0954e-02
Mean electronic energy excess in hartree
  mu   matched     rest
   10  6.176e-10  2.895e-06
   20  2.473e-09  5.775e-06
   40  9.915e-09  1.155e-05
   80  3.986e-08  2.316e-05
  160  1.608e-07  4.692e-05
  320  6.553e-07  9.425e-05
Exponent of D_rms: matched 1.0048, rest 0.5028
Exponent of energy: matched 2.0095, rest 1.0055
mu = 80 m_e bohr^2 = 0.04389 u bohr^2
  energy excess, matched = 1.085e-06 eV
  energy excess, rest = 6.301e-04 eV
  omega at R = 0: 0.07071 rad per a.u. of time
  stability limit 2/omega for this omega = 28.28 a.u. of time
  growth of D, omega dt = 1.95: 1.000; 2.05: 250.5
  angle error, rest, dt = 0.5: 1.67e-04 rad
  angle error ratio, dt = 1 to 0.5: 4.001
  total energy error, rest, dt = 0.5: 4.36e-08 hartree
  total energy error ratio, dt = 1 to 0.5: 3.999
  path error, matched, against BO = 2.329e-03 bohr
  path error against added-mass path = 4.384e-06 bohr
Path error ratio, mu = 160 to 80: 2.0037
Largest ||P^2-P|| before purification = 8.02e-07
||P^2-P|| after purification below 1e-13; most passes = 2
Free rotation, projection only: start 0.05 rad per a.u. of time
  after 400 unit steps: 0.035355; law 0.035355 (same unit)
ALL CHECKS PASSED
```
